# Diffraction Centre of Mass, Projected Potential Gradients and Oxygen Columns in Hafnia: a program that tests the result

```python
"""Centre of mass of electron diffraction from a thin specimen (atomic units).
Result under test: for a wave psi0(r-R) exp(i phi(r)), phi = V_p / v,
   C(R) = mean transverse momentum = grad_R S(R),
   S(R) = integral |psi0(r-R)|^2 phi(r) d2r,
and S is recovered, up to a constant, by S(q) = -i q.C(q)/q^2.
V_p: electrostatic potential integrated along the beam; v: beam speed;
R: probe position; k0: beam wave number; k_ap: aperture radius.
Example: idealized polar HfO2 cell seen along a cube axis, atoms from
nonrelativistic exchange-only local-density calculations.
"""
import numpy as np
import scipy.fft as sfft
from scipy import constants as sc
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.optimize import minimize
from scipy.special import j0

HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0] * 1e10      # angstrom
LIGHT = 1 / sc.fine_structure

# ---------- chosen parameters (rough typical values) ----------
BEAM_KEV, APERTURE_MRAD = 300.0, 25.0
CELL_A, SHIFT_A = 5.1, 0.5
RMS_A = {"Hf": 0.06, "O": 0.08}
SOURCE_FWHM_A, ELECTRONS = 0.6, 600

cell, shift = CELL_A / BOHR, SHIFT_A / BOHR
rms_u = {s: u / BOHR for s, u in RMS_A.items()}
energy = BEAM_KEV * 1e3 / HARTREE
k0 = np.sqrt(energy**2 + 2 * energy * LIGHT**2) / LIGHT
speed = k0 / (1 + energy / LIGHT**2)
k_ap = k0 * APERTURE_MRAD * 1e-3
SUPER = 2            # the probe lives in a box of SUPER x SUPER cells
NS = 32              # scan points per cell edge
N_THICK, N_THIN = 64, 96
Q_CUT = 2 / 3 * np.pi * N_THICK / cell

# ---------- free atoms ----------
LOGR = np.linspace(np.log(1e-6), np.log(60.0), 2400)
R = np.exp(LOGR)
WR = R * (LOGR[1] - LOGR[0])


def solve_atom(charge, occupations):
    """Spherical self-consistent atom in an even-tempered Gaussian basis."""
    alpha = np.geomspace(0.02, 1e3 * charge**2, 26)
    basis = {}
    for l in occupations:
        u = R**(l + 1) * np.exp(-np.outer(alpha, R**2))
        u /= np.sqrt((u**2 * WR).sum(1))[:, None]
        du = ((l + 1) / R - 2 * alpha[:, None] * R) * u
        kin = 0.5 * (du * WR) @ du.T
        kin += 0.5 * l * (l + 1) * (u * WR / R**2) @ u.T
        basis[l] = (u, (u * WR) @ u.T, kin)
    pot = -(1 + (charge - 1) / (1 + R * charge**(1 / 3))**2) / R
    converged = False
    for _ in range(500):
        shells, kinetic, dens = {}, 0.0, np.zeros_like(R)
        for l, occ in occupations.items():
            u, overlap, kin = basis[l]
            _, c = eigh(kin + (u * WR * pot) @ u.T, overlap)
            for n, number in enumerate(occ):
                shells[l, n] = (c[:, n] @ u)**2
                dens += number * shells[l, n]
                kinetic += number * c[:, n] @ kin @ c[:, n]
        inside = cumulative_trapezoid(dens * R, LOGR, initial=0)
        outside = cumulative_trapezoid(dens, LOGR, initial=0)
        hartree = inside / R + outside[-1] - outside
        exchange = -(3 * dens / (4 * np.pi * R**2) / np.pi)**(1 / 3)
        new = -charge / R + hartree + exchange
        change = np.max(np.abs(R * (new - pot)))
        if change < 1e-4:
            converged = True
            break
        pot = pot + 0.25 * (new - pot)
    assert converged, "atom not self-consistent"
    potential = (dens * WR * (-charge / R + hartree / 2
                              + 0.75 * exchange)).sum()
    return dens, shells, charge - R * hartree, -potential / kinetic


Q_TABLE = np.linspace(0.3, 50, 400)
KERNEL = np.sinc(np.outer(Q_TABLE, R) / np.pi)


def strength_of(charge, dens):
    """2D transform of the projected potential, 4 pi (Z - F) / q^2."""
    factor = KERNEL @ (dens * WR)
    return CubicSpline(Q_TABLE, 4 * np.pi * (charge - factor) / Q_TABLE**2)


Z = {"O": 8, "Hf": 72}
OCC = {"O": {0: [2, 2], 1: [4]},
       "Hf": {0: [2] * 6, 1: [6] * 4, 2: [10, 10, 2], 3: [14]}}
neutral, ionic, virial = {}, {}, {}
for s in Z:
    dens, shells, r_times_v, virial[s] = solve_atom(Z[s], OCC[s])
    assert abs(virial[s] - 2) < 1e-3
    neutral[s] = strength_of(Z[s], dens)
    moved = shells[1, 1 - 1] if s == "O" else -2 * shells[0, 5]
    ionic[s] = strength_of(Z[s], dens + moved)      # O(1-) and Hf(2+)
    # projected potential by line integrals, then its 2D transform at q = 2
    b, z = np.geomspace(1e-4, 25, 300), np.geomspace(1e-5, 40, 400)
    rad = np.sqrt(b[:, None]**2 + z**2)
    v_line = np.interp(np.log(rad), LOGR, r_times_v) / rad
    v_proj = 2 * trapezoid(v_line * z, np.log(z), axis=1)
    direct = 2 * np.pi * trapezoid(v_proj * j0(2 * b) * b**2, np.log(b))
    assert abs(direct / neutral[s](2.0) - 1) < 5e-3

# ---------- specimen: two half-cell layers ----------
HF_SITES = [[(0, 0), (.5, .5)], [(.5, 0), (0, .5)]]
frac = SHIFT_A / CELL_A
O_SITES = [(.25, .25), (.25, .75), (.75, .25 + frac), (.75, .75 + frac)]
POLAR_O = (0.75 * cell, 0.25 * cell + shift)
SPACER_O = (0.25 * cell, 0.25 * cell)


def lattice(n):
    g = 2 * np.pi / cell * np.fft.fftfreq(n, 1 / n)
    return g, g[:, None] + 0 * g, g[None, :] + 0 * g[:, None]


def coefficients(n, layers, strength):
    """Fourier coefficients of the thermally smeared projected object."""
    _, gx, gy = lattice(n)
    q = np.hypot(gx, gy)
    q[0, 0] = 1.0
    total = np.zeros((n, n), complex)
    for layer in layers:
        for s, places in (("Hf", HF_SITES[layer]), ("O", O_SITES)):
            waves = sum(np.exp(-1j * cell * (gx * x + gy * y))
                        for x, y in places)
            total += strength[s](q) * np.exp(-(q * rms_u[s])**2 / 2) * waves
    total[q >= Q_CUT] = 0
    total[0, 0] = 0
    return total / cell**2


def phase_map(n, layers):
    return np.real(sfft.ifft2(coefficients(n, layers, neutral))) * n**2 / speed


# ---------- diffraction from its definition ----------
def diffraction_forms(transmissions, n, dz, wave_cut, collect_cut, stops):
    """Send every aperture beam through the slices; return the quadratic
    forms of kx, ky and 1 in the amplitudes of the aperture beams."""
    g, _, _ = lattice(n)
    plane = np.exp(1j * np.outer(g, np.arange(n) * cell / n))
    forms = {stop: [] for stop in stops}
    for ox in range(SUPER):
        for oy in range(SUPER):
            kx = g[:, None] + 2 * np.pi * ox / (SUPER * cell) + 0 * g
            ky = g[None, :] + 2 * np.pi * oy / (SUPER * cell) + 0 * g[:, None]
            k2 = kx**2 + ky**2
            i, j = np.nonzero(k2 < k_ap**2)
            beams = np.array([kx[i, j], ky[i, j]])
            wave = plane[i][:, :, None] * plane[j][:, None, :]
            step_factor = np.exp(-0.5j * k2 * dz / k0) * (k2 < wave_cut**2)
            keep = k2 < collect_cut**2
            for step in range(1, max(stops) + 1):
                wave *= transmissions[(step - 1) % len(transmissions)]
                spec = sfft.fft2(wave) * (step_factor / n**2)
                if step in stops:
                    a = spec[:, keep]
                    forms[step].append((beams, [
                        (a.conj() * w) @ a.T
                        for w in (kx[keep], ky[keep], np.ones(keep.sum()))]))
                if step < max(stops):
                    wave = sfft.ifft2(spec) * n**2
    return forms


grid = np.arange(NS) * cell / NS
SCAN_X, SCAN_Y = [m.ravel() for m in np.meshgrid(grid, grid, indexing="ij")]


def scan(form, aberration):
    """Maps of the kx moment, the ky moment and the collected fraction."""
    out, count = np.zeros((3, NS * NS)), 0
    for (kx, ky), matrices in form:
        p = np.exp(-1j * (np.outer(kx, SCAN_X) + np.outer(ky, SCAN_Y)
                          + aberration(kx, ky)[:, None]))
        for row, matrix in enumerate(matrices):
            out[row] += np.real((p.conj() * (matrix @ p)).sum(0))
        count += len(kx)
    return (out / count).reshape(3, NS, NS)


def focus_at(depth):
    return lambda kx, ky: -(kx**2 + ky**2) * depth / (2 * k0)


in_focus = focus_at(0.0)


def aberrated(kx, ky):
    return focus_at(50 / BOHR)(kx, ky) + 0.02 * kx * (kx**2 + ky**2)


# ---------- derived formula and integration ----------
_, GX, GY = lattice(NS)
G2 = GX**2 + GY**2
BAND = (G2 > 0) & (G2 < 4 * k_ap**2)
G2_SAFE = np.where(G2 > 0, G2, 1.0)


def probe_transfer(aberration):
    """Transform of the probe intensity at the lattice frequencies."""
    m = 64
    k = 2 * np.pi / (SUPER * cell) * np.fft.fftfreq(m, 1 / m)
    kx, ky = np.meshgrid(k, k, indexing="ij")
    pupil = (kx**2 + ky**2 < k_ap**2) * np.exp(-1j * aberration(kx, ky))
    h = sfft.fft2(np.abs(sfft.ifft2(pupil))**2)
    index = (SUPER * np.fft.fftfreq(NS, 1 / NS).astype(int)) % m
    return h[np.ix_(index, index)] / h[0, 0]


def to_map(coef):
    return np.real(sfft.ifft2(coef)) * NS**2


def formula(object_coef, aberration):
    s = np.conj(probe_transfer(aberration)) * object_coef
    return to_map(s), np.array([to_map(1j * GX * s), to_map(1j * GY * s)])


def integrate(com):
    cx, cy = sfft.fft2(com[0]) / NS**2, sfft.fft2(com[1]) / NS**2
    return to_map(np.where(BAND, -1j * (GX * cx + GY * cy) / G2_SAFE, 0))


def value(image, x, y):
    coef = sfft.fft2(image) / NS**2
    return np.real((coef * np.exp(1j * (GX * x + GY * y))).sum())


def contrast(image):
    """Polar oxygen height over hafnium height, both above the minimum."""
    low = image.min()
    return (value(image, *POLAR_O) - low) / (image[0, 0] - low)


def peak(image, start):
    simplex = np.array(start) + 0.1 * np.array([[0, 0], [1, 0], [0, 1]])
    scale = np.ptp(image)
    found = minimize(lambda r: -value(image, *r) / scale, start,
                     method="Nelder-Mead",
                     options=dict(initial_simplex=simplex, xatol=1e-5,
                                  fatol=1e-10))
    return found.x


def polar_shift(image):
    """Apparent shift against the spacer oxygen, and error of the peak (A)."""
    polar, spacer = peak(image, POLAR_O), peak(image, SPACER_O)
    return ((polar - spacer)[1] * BOHR,
            np.hypot(*(polar - np.array(POLAR_O))) * BOHR)


def worst(a, b):
    return np.max(np.abs(a - b)) / np.max(np.abs(b))


# ---------- thin specimen: one cell ----------
phi = phase_map(N_THIN, (0, 1))
coef = coefficients(NS, (0, 1), neutral) / speed
image, gradient = formula(coef, in_focus)
full = diffraction_forms([np.exp(1j * phi)], N_THIN, 0, np.inf, np.inf, [1])[1]
com = scan(full, in_focus)
err_focus = worst(com[:2], gradient)
err_aberr = worst(scan(full, aberrated)[:2], formula(coef, aberrated)[1])
err_image = worst(integrate(com), image)
assert max(err_focus, err_aberr, err_image) < 1e-3

# first-order wave 1 + i phi: same numerator in focus, not with aberrations
first = diffraction_forms([1 + 1j * phi], N_THIN, 0, np.inf, 20.0, [1])[1]
first_com = scan(first, in_focus)
assert worst(first_com[:2], gradient) < 1e-8
norm_excess = first_com[2].max() - 1
first_aberr = worst(scan(first, aberrated)[:2], formula(coef, aberrated)[1])
assert first_aberr > 1e-4

# bright disc alone: sufficient to first order in the phase
disc_error = {}
for eps in (0.01, 1.0):
    disc = diffraction_forms([np.exp(1j * eps * phi)], N_THIN, 0, np.inf,
                             k_ap, [1])[1]
    disc_error[eps] = worst(scan(disc, in_focus)[:2], eps * gradient)
assert disc_error[0.01] < 0.03 and disc_error[0.01] < disc_error[1.0]

# overlap of two discs against the sampled probe
x = np.minimum(np.sqrt(G2) / (2 * k_ap), 1)
overlap = 2 / np.pi * (np.arccos(x) - x * np.sqrt(1 - x**2))
assert np.max(np.abs(overlap - probe_transfer(in_focus))) < 0.03

# shot noise of the integrated image, by drawing electrons in the disc
mode_sum = (1 / G2_SAFE[BAND]).sum()


def noise_formula(electrons):
    return k_ap / (2 * NS) * np.sqrt(mode_sum / electrons)


rng = np.random.default_rng(7)
variance = []
for _ in range(100):
    k = k_ap * np.sqrt(rng.random((60, NS, NS)))
    angle = 2 * np.pi * rng.random((60, NS, NS))
    noise = np.array([(k * np.cos(angle)).mean(0), (k * np.sin(angle)).mean(0)])
    variance.append(np.mean(integrate(noise)**2))
noise_ratio = np.sqrt(np.mean(variance)) / noise_formula(60)
assert abs(noise_ratio - 1) < 0.06       # sampling error about 0.01

# visibility of oxygen
thin_contrast = contrast(image)
thin_shift, thin_miss = polar_shift(image)
assert thin_miss < 0.1
no_oxygen = dict(neutral, O=lambda q: 0 * q)
bare = formula(coefficients(NS, (0, 1), no_oxygen) / speed, in_focus)[0]
site_with = value(image, *POLAR_O) - image.min()
bare_contrast = contrast(bare)
assert thin_contrast > 2 * bare_contrast
ion_image = formula(coefficients(NS, (0, 1), ionic) / speed, in_focus)[0]
q_high = np.linspace(0.06 * k0, 0.2 * k0, 2000)
thermal = {s: trapezoid(neutral[s](q_high)**2 * q_high
                        * (1 - np.exp(-(q_high * rms_u[s])**2)), q_high)
           for s in Z}
high_angle = {s: (lambda q, w=thermal[s]: w + 0 * q) for s in Z}
haadf = formula(coefficients(NS, (0, 1), high_angle), in_focus)[0]
haadf_contrast = contrast(haadf)
assert thin_contrast > 2 * haadf_contrast
width = SOURCE_FWHM_A / BOHR / np.sqrt(8 * np.log(2))
blurred = to_map(sfft.fft2(image) / NS**2 * np.exp(-G2 * width**2 / 2))
blur_shift, blur_miss = polar_shift(blurred)

# ---------- thick specimen: propagation between half-cell slices ----------
# Hf and O of a half cell share one slice. Atoms are thermally averaged and
# the potential is cut at Q_CUT, so wide-angle scattering is underestimated
# and the collected flux is too high. O/Hf ratios of thick foils are rough:
# their digits depend on the cut, the slicing and the probe sampling.
stops = [2, 8, 20, 40]
slices = [np.exp(1j * phase_map(N_THICK, (layer,))) for layer in (0, 1)]
thick = diffraction_forms(slices, N_THICK, cell / 2, Q_CUT, Q_CUT, stops)
rows = []
for stop in stops:
    depth = stop * cell / 2
    for name, focus in (("top", 0.0), ("mid", depth / 2)):
        moments = scan(thick[stop], focus_at(focus))
        picture = integrate(moments)
        deviation = np.std(picture / (stop / 2) - image) / np.std(image)
        rows.append((depth * BOHR / 10, name, deviation, contrast(picture),
                     *polar_shift(picture), moments[2].min()))
assert rows[-2][2] > rows[0][2]

# ---------- report ----------
VA = HARTREE * BOHR                         # eV angstrom per atomic unit
POL = 4 * 2 * sc.e * 1e-10 / (CELL_A * 1e-10)**3 * 100   # uC/cm2 per A
ix, iy = 24, 14
dose = ELECTRONS / (CELL_A / NS)**2
print(f"beam energy {BEAM_KEV:.0f} keV, aperture {APERTURE_MRAD:.0f} mrad")
print(f"beam speed / light speed {speed / LIGHT:.4f}")
print(f"wavelength {2 * np.pi / k0 * BOHR:.5f} A")
print(f"phase per projected potential {1 / speed / VA:.4e} rad/(eV A)")
print(f"finest transferred period {np.pi / k_ap * BOHR:.3f} A")
print(f"cell edge {CELL_A} A, polar oxygen shift {SHIFT_A} A")
print(f"rms vibration Hf {RMS_A['Hf']} A, O {RMS_A['O']} A")
print(f"virial ratio O {virial['O']:.6f}, Hf {virial['Hf']:.6f}")
print(f"one-cell phase range, cut potential, no blur {np.ptp(phi):.3f} rad")
print(f"law error in focus {err_focus:.1e}, aberrated {err_aberr:.1e}")
print(f"integrated image error {err_image:.1e}")
print(f"first-order wave: largest norm excess {norm_excess:.4f}")
print(f"first-order wave, aberrated: law error {first_aberr:.4f}")
print(f"disc-only error, phase x 0.01: {disc_error[0.01]:.5f}")
print(f"disc-only error, full phase: {disc_error[1.0]:.4f}")
print(f"probe point x {grid[ix] * BOHR:.3f} A, y {grid[iy] * BOHR:.3f} A")
print(f"  y deflection, diffraction {com[1, ix, iy] / k0 * 1e3:.5f} mrad")
print(f"  y deflection, gradient {gradient[1, ix, iy] / k0 * 1e3:.5f} mrad")
print(f"  projected gradient {com[1, ix, iy] * speed * HARTREE:.3f} eV")
print(f"largest deflection {np.hypot(*com[:2]).max() / k0 * 1e3:.3f} mrad")
print(f"Hf height above minimum {np.ptp(image):.4f} rad")
print(f"polar O height above minimum {site_with:.4f} rad")
print(f"polar O height above minimum {site_with * speed * VA:.1f} eV A")
print(f"O/Hf contrast, integrated {thin_contrast:.4f}")
print(f"  same site, oxygen removed {bare_contrast:.4f}")
print(f"  Hf(2+) and O(1-) ions {contrast(ion_image):.4f}")
print(f"  high-angle image, 60-200 mrad {haadf_contrast:.4f}")
print(f"  source FWHM {SOURCE_FWHM_A} A: {contrast(blurred):.4f}")
print(f"apparent shift {thin_shift:.4f} A, peak error {thin_miss:.4f} A")
print(f"  with source: {blur_shift:.4f} A, peak error {blur_miss:.4f} A")
print(f"formal polarization, true shift {POL * SHIFT_A:.2f} uC/cm2")
print(f"formal polarization, apparent shift {POL * thin_shift:.2f} uC/cm2")
print(f"electrons per point {ELECTRONS}, dose {dose:.3g} per A^2")
print(f"one-cell scan noise, no scattering {noise_formula(ELECTRONS):.4f} rad")
print(f"O height / noise {site_with / noise_formula(ELECTRONS):.2f}")
print(f"sampled noise / formula {noise_ratio:.4f}")
print(f"multislice collection limit {Q_CUT / k0 * 1e3:.1f} mrad")
print("nm, focus: rms deviation, O/Hf, shift A, peak error A, min flux")
for t, name, dev, con, sh, miss, flux in rows:
    print(f"{t:.2f} {name}: {dev:.3f}, {con:.3f}, {sh:.3f}, "
          f"{miss:.3f}, {flux:.3f}")
print("no test failed")
```

It prints:

```
beam energy 300 keV, aperture 25 mrad
beam speed / light speed 0.7765
wavelength 0.01969 A
phase per projected potential 6.5262e-04 rad/(eV A)
finest transferred period 0.394 A
cell edge 5.1 A, polar oxygen shift 0.5 A
rms vibration Hf 0.06 A, O 0.08 A
virial ratio O 1.999980, Hf 1.999891
one-cell phase range, cut potential, no blur 1.293 rad
law error in focus 1.0e-07, aberrated 1.8e-07
integrated image error 5.1e-08
first-order wave: largest norm excess 0.2861
first-order wave, aberrated: law error 0.8937
disc-only error, phase x 0.01: 0.00001
disc-only error, full phase: 0.0969
probe point x 3.825 A, y 2.231 A
  y deflection, diffraction -0.64170 mrad
  y deflection, gradient -0.64170 mrad
  projected gradient -313.809 eV
largest deflection 3.425 mrad
Hf height above minimum 0.4575 rad
polar O height above minimum 0.1693 rad
polar O height above minimum 259.5 eV A
O/Hf contrast, integrated 0.3701
  same site, oxygen removed 0.0074
  Hf(2+) and O(1-) ions 0.3301
  high-angle image, 60-200 mrad 0.0323
  source FWHM 0.6 A: 0.3955
apparent shift 0.5058 A, peak error 0.0058 A
  with source: 0.5256 A, peak error 0.0256 A
formal polarization, true shift 48.31 uC/cm2
formal polarization, apparent shift 48.88 uC/cm2
electrons per point 600, dose 2.36e+04 per A^2
one-cell scan noise, no scattering 0.0178 rad
O height / noise 9.50
sampled noise / formula 1.0038
multislice collection limit 82.4 mrad
nm, focus: rms deviation, O/Hf, shift A, peak error A, min flux
0.51 top: 0.005, 0.372, 0.506, 0.006, 0.999
0.51 mid: 0.005, 0.373, 0.506, 0.006, 0.999
2.04 top: 0.129, 0.403, 0.506, 0.006, 0.996
2.04 mid: 0.063, 0.370, 0.505, 0.005, 0.996
5.10 top: 0.830, 1.857, 0.515, 0.015, 0.994
5.10 mid: 0.527, 0.856, 0.505, 0.005, 0.992
10.20 top: 0.892, 0.553, 0.515, 0.017, 0.989
10.20 mid: 0.642, 0.555, 0.506, 0.006, 0.988
no test failed
```
